# Removing the Oxide Capacitance from a Measured MOS Admittance: test program

```python
# Result under test: removing a series oxide capacitance Cox from a measured
# parallel admittance Ym = Gm + i w Cm leaves the silicon-side conductance
#   Gp/w = w Gm Cox^2 / (Gm^2 + w^2 (Cox - Cm)^2).
# Symbols (per area, hbar = e = 1): w angular frequency as an energy in eV,
# Cp silicon-side capacitance, CD depletion capacitance, Cit trap capacitance,
# Nt trap density, f0 equilibrium occupancy, tau trap response time.
# Capacitance and G/w: e^2/(eV A^2); G: e^2/(hbar A^2); A = angstrom.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def remove_oxide(Gm, Cm, w, Cox):
    """Return Gp/w and Cp from the derived formulas."""
    D = Gm**2 + w**2 * (Cox - Cm)**2
    return w * Gm * Cox**2 / D, Cox * (w**2 * Cm * (Cox - Cm) - Gm**2) / D


# Symbolic elimination of the surface potential from current continuity
gm, cm, ws, cox, V = sp.symbols("Gm Cm w Cox V", positive=True)
psi = sp.symbols("psi")
current = (gm + sp.I * ws * cm) * V
psi_solution = sp.solve(sp.I * ws * cox * (V - psi) - current, psi)[0]
real_part, imag_part = sp.simplify(current / psi_solution).as_real_imag()
formula_G, formula_C = remove_oxide(gm, cm, ws, cox)
assert sp.simplify(real_part / ws - formula_G) == 0
assert sp.simplify(imag_part / ws - formula_C) == 0
assert sp.simplify(sp.limit(formula_G, cox, sp.oo) - gm / ws) == 0

# Model parameters
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr_A = const.physical_constants["Bohr radius"][0] / const.angstrom
coulomb = hartree_eV * bohr_A          # e^2/(4 pi eps0) in eV A
d_ox, k_ox, d_dep, k_dep = 50.0, 4.0, 500.0, 12.0
Nt, f0, kT, rate = 2e-5, 0.3, 0.025, 1e-10   # rate = hbar/tau in eV
Cox = k_ox / (4 * np.pi * coulomb * d_ox)
CD = k_dep / (4 * np.pi * coulomb * d_dep)
Cit = Nt * f0 * (1 - f0) / kT


def simulated_measurement(x, amplitude=5e-4):
    """Gm/w and Cm from the nonlinear rate equation; x = w tau, time in tau."""
    def surface_potential(s, u):
        return (Cox * amplitude * np.cos(x * s) - Nt * u) / (Cox + CD)

    def occupancy_rate(s, u):
        f = f0 + u
        capture = f0 * np.exp(surface_potential(s, u) / kT) * (1 - f)
        return capture - (1 - f0) * f

    period = 2 * np.pi / x
    start = np.ceil(25 / period) * period
    samples = 256
    times = start + period * np.arange(samples) / samples
    run = solve_ivp(occupancy_rate, (0, start + period), [0.0],
                    method="DOP853", t_eval=times, rtol=1e-9, atol=1e-13,
                    max_step=min(period / 30, 0.5))
    assert run.success
    gate_charge = Cox * (amplitude * np.cos(x * times)
                         - surface_potential(times, run.y[0]))
    response = 2 * np.mean(gate_charge * np.exp(-1j * x * times)) / amplitude
    return -response.imag, response.real


print(f"oxide: thickness {d_ox:.0f} A, relative permittivity {k_ox:.0f}")
print(f"depletion: width {d_dep:.0f} A, relative permittivity {k_dep:.0f}")
print(f"trap density Nt = {Nt:.3e} 1/A^2, occupancy f0 = {f0:.2f}")
print(f"kT = {kT:.3f} eV, hbar/tau = {rate:.2e} eV")
print("Capacitances and G/w below in e^2/(eV A^2)")
print(f"Cox = {Cox:.4e}")
print(f"CD  = {CD:.4e}")
print(f"Cit = {Cit:.4e}")

measured = {}
for x in (0.3, 1.0, 3.0):
    Gm_over_w, Cm = simulated_measurement(x)
    w = x * rate
    Gp_over_w, Cp = remove_oxide(w * Gm_over_w, Cm, w, Cox)
    trap_G = Cit * x / (1 + x**2)
    trap_C = CD + Cit / (1 + x**2)
    assert abs(Gp_over_w / trap_G - 1) < 5e-4   # finite signal amplitude
    assert abs(Cp / trap_C - 1) < 5e-4
    measured[x] = (Gm_over_w, Cm, Gp_over_w, Cp)
    print(f"w tau = {x:.1f}, hbar w = {w:.2e} eV:")
    print(f"  measured Cm = {Cm:.4e}, Gm/w = {Gm_over_w:.4e}")
    print(f"  recovered Gp/w = {Gp_over_w:.4e}, Cp = {Cp:.4e}")
    print(f"  trap-model Gp/w = {trap_G:.4e}, Cp = {trap_C:.4e}")

Gm_over_w, Cm, Gp_over_w, Cp = measured[1.0]
w = rate
print("Substitution at w tau = 1:")
print(f"  Gm = {w * Gm_over_w:.4e} e^2/(hbar A^2)")
print(f"  Cox - Cm = {Cox - Cm:.4e} e^2/(eV A^2)")


# Peaks found by numerical maximization of the circuit response
def series_response(x):
    silicon = CD + Cit / (1 + 1j * x)
    return 1 / (1 / Cox + 1 / silicon)


def find_peak(loss):
    best = minimize_scalar(lambda y: -loss(np.exp(y)) / Cit,
                           bounds=(-3, 3), method="bounded",
                           options={"xatol": 1e-9})
    return np.exp(best.x), -best.fun * Cit


raw_x, raw_height = find_peak(lambda x: -series_response(x).imag)
true_x, true_height = find_peak(lambda x: -(CD + Cit / (1 + 1j * x)).imag)
assert abs(raw_x / (1 + Cit / (Cox + CD)) - 1) < 1e-5
height_law = Cox**2 * Cit / (2 * (Cox + CD) * (Cox + CD + Cit))
assert abs(raw_height / height_law - 1) < 1e-8
assert abs(true_x - 1) < 1e-5 and abs(true_height / (Cit / 2) - 1) < 1e-8
print(f"raw Gm/w peak: w tau = {raw_x:.4f}, height = {raw_height:.4e}")
print(f"Gp/w peak: w tau = {true_x:.4f}, height = {true_height:.4e}")
print(f"raw height / Gp/w height = {raw_height / true_height:.4f}")

to_density = 2 * kT / (f0 * (1 - f0))
Nt_recovered = to_density * Gp_over_w
Nt_raw = to_density * raw_height
assert abs(Nt_recovered / Nt - 1) < 5e-4
print(f"Nt from recovered Gp/w = {Nt_recovered:.4e} 1/A^2")
print(f"Nt wrongly read from raw peak = {Nt_raw:.4e} 1/A^2")

# Sensitivity to the assumed oxide capacitance, at fixed measured data
step = 1e-5
upper = remove_oxide(w * Gm_over_w, Cm, w, Cox * (1 + step))[0]
lower = remove_oxide(w * Gm_over_w, Cm, w, Cox * (1 - step))[0]
slope = (np.log(upper) - np.log(lower)) / (np.log1p(step) - np.log1p(-step))
assert abs(slope / (-2 * Cp / Cox) - 1) < 1e-6
low_cox = remove_oxide(w * Gm_over_w, Cm, w, 0.98 * Cox)[0]
print(f"d ln(Gp/w)/d ln Cox at w tau = 1: {slope:.4f}")
print(f"Cox 2% too low changes Gp/w by {100*(low_cox/Gp_over_w-1):.2f} %")

# Series resistance left in the measured data
Rs = 5e11
print(f"ignored series resistance Rs = {Rs:.1e} hbar A^2/e^2")


def apparent_G(x, resistance):
    freq = x * rate
    Y = 1 / (1 / (1j * freq * series_response(x)) + resistance)
    return freq * remove_oxide(Y.real, Y.imag / freq, freq, Cox)[0]


for x in (1.0, 10.0):
    freq = x * rate
    G_true = freq * Cit * x / (1 + x**2)
    C_true = CD + Cit / (1 + x**2)
    small = 1e-3 * Rs
    change = (apparent_G(x, small) - apparent_G(x, 0.0)) / small
    assert abs(change / (freq**2 * C_true**2 - G_true**2) - 1) < 2e-3
    excess = apparent_G(x, Rs) / G_true - 1
    assert excess > 0
    print(f"  false increase of Gp at w tau = {x:.0f}: {100*excess:.2f} %")

# Laboratory units for the main results
to_uF_cm2 = const.e / const.angstrom**2 * 1e6 / 1e4
peak_kHz = rate * const.e / const.hbar / (2 * np.pi) / 1e3
print(f"recovered peak Gp/w = {Gp_over_w * to_uF_cm2:.4f} uF/cm^2")
print(f"recovered Nt = {Nt_recovered * 1e16:.4e} 1/cm^2")
print(f"Gp/w peak frequency w/(2 pi) = {peak_kHz:.2f} kHz")
print("OK")
```

It prints:

```
oxide: thickness 50 A, relative permittivity 4
depletion: width 500 A, relative permittivity 12
trap density Nt = 2.000e-05 1/A^2, occupancy f0 = 0.30
kT = 0.025 eV, hbar/tau = 1.00e-10 eV
Capacitances and G/w below in e^2/(eV A^2)
Cox = 4.4211e-04
CD  = 1.3263e-04
Cit = 1.6800e-04
w tau = 0.3, hbar w = 3.00e-11 eV:
  measured Cm = 1.7501e-04, Gm/w = 1.6944e-05
  recovered Gp/w = 4.6238e-05, Cp = 2.8676e-04
  trap-model Gp/w = 4.6239e-05, Cp = 2.8676e-04
w tau = 1.0, hbar w = 1.00e-10 eV:
  measured Cm = 1.5014e-04, Gm/w = 3.7230e-05
  recovered Gp/w = 8.3999e-05, Cp = 2.1663e-04
  trap-model Gp/w = 8.4000e-05, Cp = 2.1663e-04
w tau = 3.0, hbar w = 3.00e-10 eV:
  measured Cm = 1.1406e-04, Gm/w = 2.7950e-05
  recovered Gp/w = 5.0400e-05, Cp = 1.4943e-04
  trap-model Gp/w = 5.0400e-05, Cp = 1.4943e-04
Substitution at w tau = 1:
  Gm = 3.7230e-15 e^2/(hbar A^2)
  Cox - Cm = 2.9197e-04 e^2/(eV A^2)
raw Gm/w peak: w tau = 1.2923, height = 3.8462e-05
Gp/w peak: w tau = 1.0000, height = 8.4000e-05
raw height / Gp/w height = 0.4579
Nt from recovered Gp/w = 2.0000e-05 1/A^2
Nt wrongly read from raw peak = 9.1575e-06 1/A^2
d ln(Gp/w)/d ln Cox at w tau = 1: -0.9800
Cox 2% too low changes Gp/w by 2.03 %
ignored series resistance Rs = 5.0e+11 hbar A^2/e^2
  false increase of Gp at w tau = 1: 2.34 %
  false increase of Gp at w tau = 10: 51.82 %
recovered peak Gp/w = 0.1346 uF/cm^2
recovered Nt = 2.0000e+11 1/cm^2
Gp/w peak frequency w/(2 pi) = 24.18 kHz
OK
```
